# Why half-cancelled stiffness leaves 35 percent of a ferroelectric's hysteresis width

**Question**

I am modelling a memory capacitor with a hafnia-type ferroelectric and a linear dielectric in series between two metal plates. The ferroelectric is uniform and has a second-order Landau energy: a negative quadratic term, a positive quartic term and nothing higher. I choose the dielectric so that its positive stiffness cancels half of the negative quadratic stiffness.

I expected the voltage width of the hysteresis loop to halve. The exercise says that it drops to about 35 percent. Where does the extra reduction come from, and does the number survive in a real film?

**Answer**

The switching voltage is a slope multiplied by a charge, and the dielectric reduces both. To see this, use the variable that the two layers share.

**Adding the layers**

Let $Q$ be the free charge per area on the plates. With no free charge at the interface between the layers, the normal electric displacement equals $Q$ in both. Write the ferroelectric's energy per volume in this variable:

$$g(Q)=-\frac a2Q^2+\frac b4Q^4,\qquad a,b>0 .$$

Its field is $E_F=dg/dQ=-aQ+bQ^3$. The dielectric, of thickness $t_D$ and permittivity $\varepsilon_D$, has field $Q/\varepsilon_D$. For ferroelectric thickness $t_F$ and no built-in bias, the voltages add:

$$V=t_F(-aQ+bQ^3)+\frac{t_D}{\varepsilon_D}Q
=t_F(-kQ+bQ^3),$$

$$k=a-r,\qquad r=\frac{t_D}{\varepsilon_Dt_F}.$$

The dielectric changes the linear coefficient and leaves the cubic one alone. Half cancellation means $r=a/2$, so $k=a/2$.

**Finding the switching voltage**

At fixed voltage the system sits in a local minimum of

$$G=t_F\left(-\frac k2Q^2+\frac b4Q^4\right)-VQ .$$

Setting $dG/dQ=0$ returns the voltage equation. A minimum also needs

$$\frac{d^2G}{dQ^2}=t_F(-k+3bQ^2)>0 .$$

If the voltage changes slowly and thermal activation is ignored, the state survives until this curvature vanishes, at $|Q|=Q_c=\sqrt{k/(3b)}$.

On an upward sweep the system starts on the negative branch and reaches $Q=-Q_c$. Since $bQ_c^2=k/3$, the voltage there is

$$V_c=t_F(kQ_c-bQ_c^3)=\frac23t_FkQ_c
=\frac{2t_Fk^{3/2}}{3\sqrt{3b}} .$$

At this voltage the cubic $bQ^3-kQ-V_c/t_F$ has a double root at $-Q_c$. Its roots sum to zero, because it has no quadratic term, so the third root is $2Q_c$. The charge therefore jumps from $-Q_c$ to $2Q_c$, passing zero. The downward sweep does the same at $-V_c$, so the width is $W=2V_c$.

With $t_F$ and $b$ held fixed, and $r=\lambda a$,

$$\frac{W(\lambda)}{W(0)}=(1-\lambda)^{3/2},\qquad 0\le\lambda<1,$$

$$\frac{W(1/2)}{W(0)}=\left(\frac12\right)^{3/2}=0.354 .$$

One factor of $1/2$ comes from the smaller slope $k$. The other, $1/\sqrt2$, appears because the turning point moves to a smaller charge. For small $\lambda$ the width falls as $1-3\lambda/2$. For $\lambda\ge1$ the curve $V(Q)$ is monotonic and the hysteresis is gone.

This ratio compares voltages. Dividing each voltage by the total thickness would introduce another factor, $t_F/(t_F+t_D)$.

**Numbers for a hafnia–zirconia-like film**

Take $t_F=10$ nm and rough typical values for the bare film: remanent charge $Q_0=15$ µC/cm² and coercive field $E_c=1$ MV/cm. At zero field $Q_0=\sqrt{a/b}$. The switching formula with $k=a$ gives $E_c=2aQ_0/(3\sqrt3)$. Hence

$$a=\frac{3\sqrt3}{2}\frac{10^8\ \mathrm{V/m}}{0.15\ \mathrm{C/m^2}}
=1.73\times10^9\ \mathrm{m/F},$$

and $b=a/Q_0^2=7.70\times10^{10}$ m⁵/(F C²).

For a dielectric of relative permittivity 40, roughly that of tetragonal zirconia, half cancellation requires

$$t_D=\frac a2\varepsilon_Dt_F=3.07\ \mathrm{nm}.$$

The bare width is $2E_ct_F=2.00$ V, and the stack width is $2.00/2^{3/2}=0.707$ V. I also stepped the voltage by 0.5 mV and let the charge move downhill in the summed layer energies. That gave 2.000 V and 0.708 V.

**What else changes**

The stack's remanent charge is $\sqrt{k/b}=Q_0/\sqrt2=10.6$ µC/cm². For the energy lost per cycle, note that $V(Q)$ is single-valued, so following it around a closed path would cost nothing. The loss comes from the two jumps:

$$\oint V\,dQ=2\int_{-Q_c}^{2Q_c}[V_c-V(Q)]\,dQ .$$

Using $k=3bQ_c^2$ and $V_c=2t_FbQ_c^3$, the three terms of the integral are

$$t_FbQ_c^4\left(6+\frac92-\frac{15}4\right)=\frac{27}4t_FbQ_c^4 .$$

Twice this, with $Q_c^4=k^2/(9b^2)$, is $3t_Fk^2/(2b)$. Halving $k$ quarters the loss, here from 58.5 to 14.6 µJ/cm² (the stepped sweep gives 58.4 and 14.6).

The negative-capacitance interval is also visible. Against uniform changes in charge, the stack is stable for $|Q|>\sqrt{a/(6b)}=6.12$ µC/cm². The ferroelectric's own slope, $-a+3bQ^2$, is negative for $|Q|<\sqrt{a/(3b)}=8.66$ µC/cm². Between these charges, the dielectric in this uniform model stabilizes a ferroelectric with negative differential stiffness.

**A caveat about the word "half"**

Suppose the quartic law holds for the polarization $P$ instead, with a linear background permittivity $\varepsilon_b$:

$$E_F=-aP+bP^3,\qquad Q=P+\varepsilon_bE_F .$$

Then, with $s=1+r\varepsilon_b$,

$$\frac V{t_F}=E_F+rQ=sE_F+rP=-(sa-r)P+sbP^3 .$$

For $x=a\varepsilon_b<1$, $Q$ rises monotonically with $P$, so the turning points are the same in either variable. Replacing $k$ by $sa-r$ and $b$ by $sb$ in the width formula gives

$$\frac{W}{W_{\rm bare}}=\frac{(s-r/a)^{3/2}}{\sqrt s}.$$

The stiffness that the dielectric must offset is now

$$\left.\frac{dE_F}{dQ}\right|_0=\frac{-a}{1-x}.$$

Cancelling half of it requires $r=a/[2(1-x)]$. Then

$$s=\frac{2-x}{2(1-x)},\qquad
sa-r=a\,\frac{(2-x)-1}{2(1-x)}=\frac a2,$$

and the ratio is $0.354/\sqrt s$. For a rough background relative permittivity of 20, $x=0.307$ and $s=1.22$. Keeping the same $a$ and $b$ then raises the film's small-signal relative permittivity at remanence from 33 to 53, above the roughly 30 usual for hafnia–zirconia, so the next figures show the size of the effect and are not a fit to the material. The ratio becomes 0.320, with a 4.42 nm dielectric. If you keep the 3.07 nm layer, it cancels less than half of the true stiffness and the ratio is 0.49. So even with "half" measured against the true slope in $Q$, the ratio is below 0.354. The 35 percent result depends on the quartic law holding in $Q$ itself.

**Does it survive in a real film?**

The inputs are ordinary for hafnia–zirconia, but uniform switching is a strong assumption: real films are polycrystalline and generally switch through domains. A coercive field measured on such a film does not by itself fix the Landau coefficient $a$, so the dielectric thicknesses above are illustrative. To estimate when the uniform state fails, add a polarization ripple $\delta P\cos(qx)$, uniform through the film thickness. Its bound charge at the interface creates a potential of amplitude $\phi$. Solving Laplace's equation with grounded plates, and applying Gauss's law at the interface, gives

$$\delta P=\phi q\left[\varepsilon_b\coth(qt_F)+\varepsilon_D\coth(qt_D)\right].$$

The average opposing field is $\phi/t_F$, so the electrostatic stiffness is

$$K(q)=\frac{1}{t_Fq[\varepsilon_b\coth(qt_F)+\varepsilon_D\coth(qt_D)]}.$$

A gradient energy adds $\gamma q^2$. The uniform state becomes unstable to a ripple when $-a+3bP^2+K(q)+\gamma q^2$ first reaches zero. At $q\to0$, $K=r/s$, which recovers uniform switching. At shorter wavelengths $K$ is smaller, so the dielectric stabilizes the film less.

For the 4.42 nm dielectric and a rough $\gamma=10^{-10}$ m³/F, a ripple of wavelength 6.4 nm becomes unstable at 0.69 of the uniform switching voltage. This fraction depends on the rough $\gamma$: it runs from 0.56 to 0.89 for $\gamma$ between $10^{-11}$ and $10^{-9}$ m³/F. A ripple whose amplitude varies with depth becomes unstable earlier, at about 0.61 for $\gamma=10^{-10}$ m³/F with an isotropic gradient term and free polarization boundaries, so 0.69 is an upper bound on where the uniform state ends in this model. That end is not a new switching voltage: the ripple can grow into stripes of opposite polarization instead of reversing the whole film. The uniform width formula then no longer applies, and the onset alone does not give the loop width. Suppressing such ripples at every wavelength in this model would need $\gamma\approx1.2\times10^{-8}$ m³/F, over a hundred times the assumed value.

Three other limits matter for the original 3.07 nm design:

- **Dielectric field.** It is 2.99 MV/cm at rest and 3.46 MV/cm just after switching, against a rough breakdown field of 4 MV/cm. The margin is gone at about 0.96 V, or $2.7V_c$. Thin tetragonal zirconia films also tend to show antiferroelectric-like switching at fields of a few MV/cm, so zirconia itself may not be linear here; the permittivity of 40 stands for an idealized linear dielectric. An SiO₂ layer of equal effect would be 0.30 nm thick and carry 30.7 MV/cm at rest, which is not a practical design.

- **Leakage.** At rest the dielectric drops 0.919 V. For a rough 2 eV barrier and a tunnelling mass of 0.3 electron masses, the WKB exponent $2\int\kappa\,dz$ is 21.3 at the Fermi level, where $\kappa$ is the decay constant. Integrating over the electrode's occupied states, with the interface treated as a metal like the electrode that accepts every electron above its own Fermi level, gives 0.2 A/cm² when the supply uses the free-electron mass and the exponent depends only on the energy normal to the barrier. Conserving parallel momentum between a free-electron electrode and the lighter barrier mass lowers this by about the mass ratio, to roughly 0.07 A/cm². At these initial rates, a charge equal to the remanent charge crosses in about 50 to 160 µs. The assumption of no interface charge then requires cycles much shorter than this, while the slow-sweep formula requires them to be long compared with the polarization response. The time depends exponentially on the barrier, and traps would add leakage.

- **Temperature.** Let $a\propto T_C-T$ with a rough $T_C=700$ K, and hold $b$ and the dielectric fixed. Heating from 300 to 358 K multiplies $a$ by $342/400=0.855$. The bare width falls by 21 percent. In the stack, $k$ falls from $0.5a$ to $0.355a$, with $a$ its 300 K value, and the width falls by 40 percent. Partial cancellation leaves $k=a-r$, which is smaller than $a$, so a given change in $a$ is a larger fraction of $k$ and changes the width by a larger fraction.

So 0.354 is the correct ratio for the uniform model written in $Q$. For a real stack, domains and interface charge have to be dealt with before it can serve as a prediction. The remaining values are in the numerical output below.

## Values computed for the example and the checks

```
Ferroelectric thickness: 10.0 nm
Bare remanent charge (rough input): 15.0 uC/cm2
Bare coercive field (rough input): 1.00 MV/cm
Relative permittivity of dielectric (rough): 40
Landau a: 1.732e+09 m/F
Landau b: 7.698e+10 m^5/(F C^2)
Dielectric thickness for half cancellation: 3.07 nm
Bare width, formula: 2.0000 V
Bare width, sweep: 2.0000 V
Stack width, formula: 0.7071 V
Stack width, sweep: 0.7080 V
Voltage step of sweep: 0.50 mV
Width ratio, formula: 0.3536
Width ratio, sweep: 0.3540
Sweep width at cancelled share 0.25: 1.3000 V
Formula width at share 0.25: 1.2990 V
Sweep width at cancelled share 0.75: 0.2500 V
Formula width at share 0.75: 0.2500 V
Sweep width at cancelled share 1.10: 0.0010 V
Formula width at share 1.10: 0.0000 V
Stack remanent charge: 10.61 uC/cm2
Stack charge at switching: 6.12 uC/cm2
Top of stable negative-stiffness range: 8.66 uC/cm2
Stack charge just after switching: 12.25 uC/cm2
Loop loss bare, sweep: 58.44 uJ/cm2
Loop loss stack, sweep: 14.62 uJ/cm2
Uniform barrier bare: 0.608 eV/nm2
Uniform barrier stack: 0.152 eV/nm2
Ferroelectric field at rest: -0.919 MV/cm
Dielectric field at rest: 2.99 MV/cm
Dielectric field after switching: 3.46 MV/cm
Breakdown field (rough input): 4.0 MV/cm
SiO2 permittivity (rough): 3.9; thickness: 0.30 nm
SiO2 field at rest: 30.7 MV/cm
Background permittivity (rough): 20; a*eps_b: 0.307
Ratio with background, same dielectric: 0.492
Dielectric thickness readjusted to true half: 4.42 nm
Factor s: 1.221; ratio at true half: 0.320
Tunnel barrier (rough): 2.0 eV; mass: 0.3 m_e
Dielectric voltage at rest: 0.919 V
WKB exponent at Fermi level: 21.3
Tunnel current density at rest: 2.1e-01 A/cm2
Time to leak the remanent charge: 4.9e-05 s
Curie temperature (rough): 700 K
Temperatures compared: 300 K and 358 K
Bare width change on heating: -21 percent
Stack width change on heating: -40 percent
Gradient coefficient (rough): 1.0e-10 m^3/F
Gradient coefficient needed for uniformity: 1.2e-08 m^3/F
Wavelength of softest ripple: 6.4 nm
Ripple onset / uniform switching voltage: 0.69
```
